# Phase-Averaged Landau-Zener Capture at a Crossing Traversed Twice: verification in Python

```python
# Result under test: an avoided crossing passed twice with equal single-passage
# diabatic survival p gives a phase-averaged capture probability 2p(1-p) <= 1/2,
# with p = exp(-2 pi V^2 / alpha).
# V: coupling; alpha: rate of change of the diabatic energy difference at crossing;
# R: separation; b: impact parameter; v: speed. Algebra is in atomic units.
# Channel 1 is before capture, channel 2 after capture.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
AU_SPEED = const.physical_constants["atomic unit of velocity"][0]
MASS_UNIT = const.atomic_mass / const.m_e


def evolve(half_gap, coupling, start, stop, steps, state):
    """Unitary midpoint evolution with H = [[h, V], [V, -h]]."""
    first, second = state
    dt = (stop - start) / steps
    for k in range(steps):
        t = start + (k + 0.5) * dt
        h, V = half_gap(t), coupling(t)
        rate = np.sqrt(h * h + V * V)
        c, s = np.cos(rate * dt), np.sin(rate * dt) / rate
        first, second = ((c - 1j * s * h) * first - 1j * s * V * second,
                         (c + 1j * s * h) * second - 1j * s * V * first)
    return first, second


def dressed(h, V):
    """Components of the local eigenstate that is mostly channel 1."""
    angle = 0.5 * np.arctan(V / h)
    return np.cos(angle), np.sin(angle)


def capture(half_gap, coupling, start, stop, steps):
    """Transition probability between channels, free of end-point mixing."""
    c, s = dressed(half_gap(start), coupling(start))
    first, second = evolve(half_gap, coupling, start, stop, steps,
                           (c + 0j, s + 0j))
    c, s = dressed(half_gap(stop), coupling(stop))
    return np.abs(-s * first + c * second) ** 2


# Contour-integral solution against direct evolution, with alpha = 1.
delta = 0.11
V_contour = np.sqrt(delta)


def contour_state(t):
    x, dx = np.linspace(-20, 20, 8001, retstep=True)
    direction = np.exp(-0.25j * np.pi)
    omega = -1 + x * direction
    # The branch cut leaves the origin to the upper right, off the contour.
    arg = np.angle(omega * np.exp(0.75j * np.pi)) - 0.75 * np.pi
    power = np.exp(1j * delta * (np.log(np.abs(omega)) + 1j * arg))
    kernel = power * np.exp(1j * omega * t - 0.5j * omega**2)
    phase = np.exp(-0.25j * t * t) * direction * dx
    return -V_contour * phase * np.sum(kernel / omega), phase * np.sum(kernel)


begin, end = contour_state(-6.0), contour_state(6.0)
evolved = evolve(lambda t: t / 2, lambda t: V_contour, -6.0, 6.0, 6000, begin)
norm = abs(begin[0])**2 + abs(begin[1])**2
contour_error = max(abs(evolved[i] - end[i]) for i in (0, 1)) / np.sqrt(norm)
assert contour_error < 1e-4
c, s = dressed(-3.0, V_contour)
assert abs(c * begin[0] + s * begin[1])**2 / norm < 1e-4
c, s = dressed(3.0, V_contour)
contour_survival = abs(-s * end[0] + c * end[1])**2 / norm
# The finite end time leaves a small oscillating remainder.
assert abs(contour_survival - np.exp(-2 * np.pi * delta)) < 0.01

# One linear passage, three coupling strengths.
deltas = np.array([0.02, 0.11, 0.30])
V_single = np.sqrt(deltas)
p_numeric = 1 - capture(lambda t: t / 2, lambda t: V_single, -30.0, 30.0, 8000)
p_formula = np.exp(-2 * np.pi * deltas)
assert np.max(np.abs(p_numeric - p_formula)) < 1e-3

# Two passages at t = -tau and +tau; changing tau scans the relative phase.
p_in = np.array([0.9, 0.5, 0.2, 0.9])
p_out = np.array([0.9, 0.5, 0.2, 0.2])
V_in = np.sqrt(-np.log(p_in) / (2 * np.pi))[:, None]
V_out = np.sqrt(-np.log(p_out) / (2 * np.pi))[:, None]
tau = np.sqrt(144 + np.linspace(0, 24 * np.pi, 320, endpoint=False))
fringes = capture(lambda t: (t * t - tau * tau) / (4 * tau),
                  lambda t: (V_in + V_out) / 2
                  + (V_out - V_in) / 2 * np.tanh(t / 2),
                  -3 * tau, 3 * tau, 8000)
mean_numeric = fringes.mean(axis=1)
mean_formula = p_in * (1 - p_out) + p_out * (1 - p_in)
# Curved energies and the finite delay leave errors below one percent.
assert np.max(np.abs(mean_numeric - mean_formula)) < 0.01
assert np.max(np.abs(fringes[:3].max(axis=1)
                     - 4 * p_in[:3] * (1 - p_in[:3]))) < 0.02
assert np.max(fringes[:3].min(axis=1)) < 0.01
assert mean_numeric[3] > 0.5

# The upper bound as an algebraic identity.
q = sp.symbols("q", real=True)
assert sp.expand(sp.Rational(1, 2) - 2*q*(1-q) - (1-2*q)**2/2) == 0

# Round model parameters for a doubly charged beam in residual gas.
ion_mass, target_mass = 30.0, 28.0
beam_eV, release_eV, coupling_eV = 4000.0, 4.0, 0.3
pressure_torr, path_cm, temperature = 1e-5, 100.0, 300.0
decay_per_A, polarizability_A3 = 1.5, 2.0


def speed_of(energy_eV):
    return np.sqrt(2 * energy_eV / HARTREE / (ion_mass * MASS_UNIT))


v = speed_of(beam_eV)
Rx = HARTREE / release_eV
V = coupling_eV / HARTREE
slope = 1 / Rx**2
numeric_slope = (1 / (Rx - 1e-4) - 1 / (Rx + 1e-4)) / 2e-4
assert abs(numeric_slope / slope - 1) < 1e-6
w = 2 * np.pi * V**2 / (v * slope)


def survival(x, exponent):
    """Single-passage survival at x = b^2/Rx^2."""
    return np.exp(-exponent / np.sqrt(1 - x))


def average_capture(x, exponent):
    p = survival(x, exponent)
    return 2 * p * (1 - p)


def cross_section(radius, exponent):
    return 4*np.pi*radius**2 * (expn(3, exponent) - expn(3, 2*exponent))


sigma = cross_section(Rx, w)
sigma_quad = np.pi * Rx**2 * quad(average_capture, 0, 1, args=(w,))[0]
assert abs(sigma / sigma_quad - 1) < 1e-6
best = minimize_scalar(lambda z: -cross_section(1.0, z), bounds=(0.01, 3),
                       method="bounded")
best_fraction = -best.fun / np.pi
assert best_fraction < 0.5


def dynamic_phase(ratio):
    return 2 / v * (np.arccosh(1 / ratio) - np.sqrt(1 - ratio**2))


for ratio in (0.3, 0.9):
    t_cross = Rx * np.sqrt(1 - ratio**2) / v
    integral = quad(lambda t: 1/np.sqrt((ratio*Rx)**2 + (v*t)**2) - 1/Rx,
                    -t_cross, t_cross)[0]
    assert abs(integral - dynamic_phase(ratio)) < 1e-6


def trajectory_capture(speed, x, coupling_at, steps):
    """Full two-state collision, including both crossings and curvature."""
    def distance(t):
        return np.sqrt(x * Rx**2 + (speed * t)**2)
    limit = 6 * Rx / speed
    return capture(lambda t: (1 / Rx - 1 / distance(t)) / 2,
                   lambda t: coupling_at(distance(t)), -limit, limit, steps)


# Slow collision with the same w: separate crossings and many phase cycles.
slow_v = 0.01
slow_V = np.sqrt(w * slow_v * slope / (2 * np.pi))
x_inner = 0.8 * (np.arange(400) + 0.5) / 400
slow_numeric = trajectory_capture(slow_v, x_inner, lambda R: slow_V, 22000).mean()
slow_formula = quad(average_capture, 0, 0.8, args=(w,))[0] / 0.8
# An incomplete last phase cycle sets the tolerance.
assert abs(slow_numeric - slow_formula) < 0.03

# Size of finite-width, phase and outside-crossing effects in the example.
x_max = 3.0
x_all = x_max * (np.arange(900) + 0.5) / 900
P_constant = trajectory_capture(v, x_all, lambda R: V, 9000)
area = np.pi * Rx**2
sigma_full = area * x_max * P_constant.mean()
sigma_outside = area * x_max * np.sum(P_constant[x_all > 1]) / x_all.size
decay = decay_per_A * BOHR
P_decay = trajectory_capture(
    v, x_all, lambda R: V * R / Rx * np.exp(-decay * (R - Rx)), 9000)
sigma_decay = area * x_max * P_decay.mean()

# Polarization of the neutral target by the doubly charged ion.
polarizability = polarizability_A3 / BOHR**3
R_polar = brentq(lambda R: 1/R - 1/Rx + 2*polarizability/R**4, Rx, 3*Rx)
slope_polar = 1 / R_polar**2 + 8 * polarizability / R_polar**5
# Only the crossing radius and slope are shifted; the coupling is held fixed.
sigma_polar = cross_section(R_polar, 2*np.pi*V**2 / (v*slope_polar))

density_cm3 = pressure_torr * const.torr / (const.k * temperature) * 1e-6
A2 = BOHR**2


def changed_fraction(section):
    return 1 - np.exp(-density_cm3 * section * A2 * 1e-16 * path_cm)


half_v = 2 * np.pi * V**2 / (slope * np.log(2))
half_energy = 0.5 * ion_mass * MASS_UNIT * half_v**2 * HARTREE
cm_energy = beam_eV * target_mass / (ion_mass + target_mass)
deflection = HARTREE * BOHR / cm_energy
thermal = np.sqrt(8*const.k*temperature/(np.pi*target_mass*const.atomic_mass))

print(f"Contour solution, relative error: {contour_error:.1e}")
for d, pn, pf in zip(deltas, p_numeric, p_formula):
    print(f"One passage, delta={d:.2f}: p numeric {pn:.4f}, formula {pf:.4f}")
for a, b, mn, mf, top in zip(p_in, p_out, mean_numeric, mean_formula,
                             fringes.max(axis=1)):
    print(f"Two passages p={a:.1f},{b:.1f}: mean {mn:.4f}, "
          f"formula {mf:.4f}, fringe maximum {top:.4f}")
print(f"Slow collision speed: {slow_v:.3f} atomic units")
print(f"Slow collision, b^2<0.8 Rx^2: mean {slow_numeric:.4f}, "
      f"formula {slow_formula:.4f}")
print(f"Ion mass: {ion_mass:.0f} u; target mass: {target_mass:.0f} u")
print(f"Beam energy: {beam_eV:.0f} eV")
print(f"Energy release: {release_eV:.1f} eV")
print(f"Coupling at crossing: {coupling_eV:.2f} eV")
print(f"Speed: {v * AU_SPEED * 1e-5:.3f} angstrom/fs")
print(f"Speed in atomic units: {v:.4f}")
print(f"Crossing radius: {Rx * BOHR:.3f} angstrom")
print(f"Slope difference: {slope * HARTREE / BOHR:.3f} eV/angstrom")
print(f"Head-on exponent w: {w:.4f}")
for ratio in (0.0, 0.5, 0.9):
    print(f"b/Rx={ratio:.1f}: p={survival(ratio**2, w):.4f}, "
          f"mean capture={average_capture(ratio**2, w):.4f}")
print(f"Head-on p=1/2 at beam energy: {half_energy:.0f} eV")
print(f"Phase at b/Rx=0.3: {dynamic_phase(0.3):.2f} rad")
print(f"Phase at b/Rx=0.9: {dynamic_phase(0.9):.2f} rad")
print(f"Dynamic crossing length: {np.sqrt(v / slope) * BOHR:.3f} angstrom")
print(f"Landau-Zener cross section: {sigma * A2:.2f} angstrom^2")
print(f"Same cross section: {sigma * A2 * 1e-16:.3e} cm^2")
print(f"Upper bound pi Rx^2/2: {area * A2 / 2:.2f} angstrom^2")
print(f"Largest sigma/(pi Rx^2): {best_fraction:.4f} at w={best.x:.4f}")
for energy in (1000.0, 16000.0):
    other = cross_section(Rx, w * v / speed_of(energy))
    print(f"Landau-Zener sigma at {energy:.0f} eV: {other*A2:.2f} angstrom^2")
print(f"Full two-state sigma: {sigma_full * A2:.2f} angstrom^2")
print(f"Part from b>Rx: {sigma_outside * A2:.2f} angstrom^2")
print(f"Full/Landau-Zener ratio: {sigma_full / sigma:.3f}")
print(f"Coupling decay constant: {decay_per_A:.1f} angstrom^-1")
print(f"Two-state sigma, varying coupling: {sigma_decay * A2:.2f} angstrom^2")
print(f"Target polarizability: {polarizability_A3:.1f} angstrom^3")
print(f"Crossing radius with polarization: {R_polar * BOHR:.3f} angstrom")
print(f"Landau-Zener sigma with polarization: {sigma_polar*A2:.2f} angstrom^2")
print(f"Coulomb deflection scale at b=1 angstrom: {deflection:.4f} rad")
print(f"Thermal speed/beam speed: {thermal / (v * AU_SPEED):.4f}")
print(f"Pressure: {pressure_torr:.1e} Torr; temperature: {temperature:.0f} K")
print(f"Gas density: {density_cm3:.3e} cm^-3; path: {path_cm:.0f} cm")
print(f"Charge-changed fraction, Landau-Zener: {100*changed_fraction(sigma):.2f} %")
print(f"Charge-changed fraction, full two-state: "
      f"{100*changed_fraction(sigma_full):.2f} %")
print("success")
```

Running it gives:

```
Contour solution, relative error: 2.1e-07
One passage, delta=0.02: p numeric 0.8819, formula 0.8819
One passage, delta=0.11: p numeric 0.5010, formula 0.5010
One passage, delta=0.30: p numeric 0.1519, formula 0.1518
Two passages p=0.9,0.9: mean 0.1800, formula 0.1800, fringe maximum 0.3598
Two passages p=0.5,0.5: mean 0.4999, formula 0.5000, fringe maximum 1.0000
Two passages p=0.2,0.2: mean 0.3197, formula 0.3200, fringe maximum 0.6418
Two passages p=0.9,0.2: mean 0.7392, formula 0.7400, fringe maximum 0.9797
Slow collision speed: 0.010 atomic units
Slow collision, b^2<0.8 Rx^2: mean 0.4904, formula 0.4880
Ion mass: 30 u; target mass: 28 u
Beam energy: 4000 eV
Energy release: 4.0 eV
Coupling at crossing: 0.30 eV
Speed: 1.604 angstrom/fs
Speed in atomic units: 0.0733
Crossing radius: 3.600 angstrom
Slope difference: 1.111 eV/angstrom
Head-on exponent w: 0.4820
b/Rx=0.0: p=0.6175, mean capture=0.4724
b/Rx=0.5: p=0.5732, mean capture=0.4893
b/Rx=0.9: p=0.3309, mean capture=0.4428
Head-on p=1/2 at beam energy: 1934 eV
Phase at b/Rx=0.3: 25.09 rad
Phase at b/Rx=0.9: 0.85 rad
Dynamic crossing length: 0.975 angstrom
Landau-Zener cross section: 18.30 angstrom^2
Same cross section: 1.830e-15 cm^2
Upper bound pi Rx^2/2: 20.36 angstrom^2
Largest sigma/(pi Rx^2): 0.4524 at w=0.4243
Landau-Zener sigma at 1000 eV: 13.39 angstrom^2
Landau-Zener sigma at 16000 eV: 16.58 angstrom^2
Full two-state sigma: 25.71 angstrom^2
Part from b>Rx: 2.89 angstrom^2
Full/Landau-Zener ratio: 1.405
Coupling decay constant: 1.5 angstrom^-1
Two-state sigma, varying coupling: 26.77 angstrom^2
Target polarizability: 2.0 angstrom^3
Crossing radius with polarization: 3.852 angstrom
Landau-Zener sigma with polarization: 21.09 angstrom^2
Coulomb deflection scale at b=1 angstrom: 0.0075 rad
Thermal speed/beam speed: 0.0030
Pressure: 1.0e-05 Torr; temperature: 300 K
Gas density: 3.219e+11 cm^-3; path: 100 cm
Charge-changed fraction, Landau-Zener: 5.72 %
Charge-changed fraction, full two-state: 7.94 %
success
```
